# Simple cubic lattice: the spectrum of squared frequencies as a Bessel integral

**Conventions.** $\omega$ is an angular frequency, and $\tilde\nu=\omega/(2\pi c)$ is the corresponding wavenumber. The phases $q_1,q_2,q_3$ are wave-vector components multiplied by the site spacing $d$. Angle brackets denote the uniform average over the cube $-\pi<q_i\le\pi$, which describes a large periodic crystal. The density $G(\omega^2)$ is taken per unit of $\omega^2$ and normalised to one.

## Problem 1. Dispersion and scaled density

Atoms of equal mass $M$ sit on a simple cubic lattice. Each Cartesian displacement component is coupled to the same component on the six nearest neighbours by one spring constant $K$, the same for all bond directions. Find $\omega^2(q_1,q_2,q_3)$, its range and its mean, and express $G$ through a dimensionless density.

**Solution.** Let $u_{\mathbf n}$ be one displacement component at site $\mathbf n$. Its equation of motion is

$$M\ddot u_{\mathbf n}=K\sum_{i=1}^{3}\left(u_{\mathbf n+\mathbf e_i}+u_{\mathbf n-\mathbf e_i}-2u_{\mathbf n}\right).$$

The plane wave $u_{\mathbf n}=e^{i(\mathbf q\cdot\mathbf n-\omega t)}$ turns each bracket into $(2\cos q_i-2)u_{\mathbf n}$. With $\gamma=K/M$,

$$\omega^2=2\gamma\,(3-\cos q_1-\cos q_2-\cos q_3).$$

The three components obey the same equation, so the three branches coincide and one density serves for all of them.

Define $\varepsilon=\omega^2/(2\gamma)$. Since each cosine lies between $-1$ and $1$, $0\le\omega^2\le12\gamma$. Since each cosine averages to zero, $\langle\omega^2\rangle=6\gamma$.

Let $g(\varepsilon)$ be the normalised density of $\varepsilon$. From $G\,d\omega^2=g\,d\varepsilon$,

$$G(\omega^2)=\frac{1}{2\gamma}\,g\!\left(\frac{\omega^2}{2\gamma}\right).$$

## Problem 2. The Bessel integral

Show that

$$G(\omega^2)=\frac{1}{2\pi\gamma}\int_0^\infty \cos\!\left[s\left(3-\frac{\omega^2}{2\gamma}\right)\right]J_0(s)^3\,ds .$$

**Solution.** Let $u=3-\varepsilon=\cos q_1+\cos q_2+\cos q_3$. The phases are independent under the uniform average, so the characteristic function of $u$ factorises:

$$\langle e^{isu}\rangle=\left[\frac{1}{2\pi}\int_{-\pi}^{\pi}e^{is\cos q}\,dq\right]^3=J_0(s)^3 .$$

The last step is the integral representation of $J_0$.

The function $J_0$ is bounded and decays as $s^{-1/2}$, so $J_0(s)^3$ is absolutely integrable. The Fourier inversion theorem then gives a continuous density of $u$:

$$p(u)=\frac{1}{2\pi}\int_{-\infty}^{\infty}e^{-ius}J_0(s)^3\,ds=\frac1\pi\int_0^\infty\cos(us)\,J_0(s)^3\,ds .$$

The second form follows because $J_0$ is even. The map $\varepsilon=3-u$ has unit Jacobian, hence $g(\varepsilon)=p(3-\varepsilon)$. Division by $2\gamma$, as in Problem 1, gives the stated result.

Because $p$ is even, $g(6-\varepsilon)=g(\varepsilon)$. Because $\omega^2$ is confined to the range found in Problem 1, the integral vanishes outside it.

## Problem 3. The four square-root singularities

Use the large-$s$ form of $J_0$ to locate the points where $g$ has an infinite slope, and find the singular terms with their coefficients.

**Solution.**

*Step 1: leading oscillations.* For large $s$,

$$J_0(s)=\sqrt{\frac{2}{\pi s}}\,\cos\!\left(s-\frac{\pi}{4}\right)+O(s^{-3/2}).$$

With $\cos^3\theta=\tfrac14(3\cos\theta+\cos3\theta)$,

$$J_0(s)^3=\left(\frac{2}{\pi s}\right)^{3/2}\left[\frac34\cos\!\left(s-\frac\pi4\right)+\frac14\cos\!\left[3\left(s-\frac\pi4\right)\right]\right]+O(s^{-5/2}).$$

The remainder stays absolutely integrable over $s>1$ after multiplication by $s$. It therefore contributes a continuously differentiable function of $u$. The range $0<s<1$ contributes a smooth function. Infinite slopes can come only from the leading term over $s>1$.

*Step 2: products.* Multiplying the leading term by $\cos(us)$ gives

$$\left(\frac{2}{\pi s}\right)^{3/2}\sum_{\pm}\left\{\frac38\cos\!\left[(1\pm u)s-\frac\pi4\right]+\frac18\cos\!\left[(3\pm u)s-\frac{3\pi}4\right]\right\}.$$

Every term leads to an integral of the form

$$I_\varphi(\eta)=\int_1^\infty s^{-3/2}\cos(\eta s-\varphi)\,ds .$$

For $\eta\neq0$, repeated integration by parts shows that $I_\varphi$ is smooth. A singularity needs $\eta=0$, that is, $u=\pm1$ or $u=\pm3$. These are the points $\varepsilon=0,2,4,6$.

*Step 3: behaviour at $\eta=0$.* Subtract the constant $I_\varphi(0)$ and extend the integral down to $s=0$. The added piece, $\int_0^1 s^{-3/2}[\cos(\eta s-\varphi)-\cos\varphi]\,ds$, is smooth in $\eta$. With $t=|\eta|s$, the rest is

$$|\eta|^{1/2}\int_0^\infty t^{-3/2}\left[(\cos t-1)\cos\varphi+\mathrm{sgn}(\eta)\,\sin t\,\sin\varphi\right]dt .$$

Integration by parts and the Fresnel integrals give

$$\int_0^\infty\frac{1-\cos t}{t^{3/2}}\,dt=\int_0^\infty\frac{\sin t}{t^{3/2}}\,dt=\sqrt{2\pi}.$$

The singular part of $I_\varphi$ is therefore

$$\sqrt{2\pi|\eta|}\,\left[-\cos\varphi+\mathrm{sgn}(\eta)\sin\varphi\right].$$

- For $\varphi=\pi/4$ it is $0$ when $\eta>0$ and $-2\sqrt{\pi|\eta|}$ when $\eta<0$.
- For $\varphi=3\pi/4$ it is $2\sqrt{\pi\eta}$ when $\eta>0$ and $0$ when $\eta<0$.

*Step 4: coefficients.* The common prefactor is $\pi^{-1}(2/\pi)^{3/2}$. Multiplied by $\tfrac18\cdot2\sqrt\pi$ it gives

$$A=\frac{1}{\sqrt2\,\pi^2},$$

and with $\tfrac38$ in place of $\tfrac18$ it gives three times $A$. The arguments are $\eta=3-u=\varepsilon$, $\eta=1-u=\varepsilon-2$, $\eta=1+u=4-\varepsilon$ and $\eta=3+u=6-\varepsilon$.

| Point | Singular term of $g$ | Side on which it appears |
|---|---|---|
| $\varepsilon=0$ | $+A\sqrt{\varepsilon}$ | $\varepsilon>0$ |
| $\varepsilon=2$ | $-3\sqrt{2-\varepsilon}\,A$ | $\varepsilon<2$ |
| $\varepsilon=4$ | $-3\sqrt{\varepsilon-4}\,A$ | $\varepsilon>4$ |
| $\varepsilon=6$ | $+A\sqrt{6-\varepsilon}$ | $\varepsilon<6$ |

At each point $g$ is continuous, while its slope diverges on the listed side.

At the lower edge more can be said. The continuously differentiable part vanishes for $\varepsilon<0$, so its value and slope are zero at $\varepsilon=0$. Hence $g(\varepsilon)=A\sqrt\varepsilon+o(\varepsilon)$ as $\varepsilon\to0^+$.

## Problem 4. The inverse second moment

Show that $\langle\omega^{-2}\rangle$ is finite and evaluate it. Compare it with $1/\langle\omega^2\rangle$.

**Solution.** By Problem 3, $g(\varepsilon)/\varepsilon$ behaves as $\varepsilon^{-1/2}$ near zero, which is integrable. The moment is therefore finite. Write

$$\langle\omega^{-2}\rangle=\frac{W}{2\gamma},\qquad W=\left\langle\frac{1}{3-\cos q_1-\cos q_2-\cos q_3}\right\rangle .$$

For $\varepsilon>0$, $1/\varepsilon=\int_0^\infty e^{-\varepsilon t}dt$. The integrand is positive, so Tonelli's theorem allows the average to be taken first. Each phase contributes $\langle e^{t\cos q}\rangle=I_0(t)$, and

$$W=\int_0^\infty \left[e^{-t}I_0(t)\right]^3dt .$$

This is Watson's simple cubic integral. Its Glasser–Zucker evaluation is

$$W=\frac{\sqrt6}{96\pi^3}\,\Gamma\!\left(\tfrac1{24}\right)\Gamma\!\left(\tfrac5{24}\right)\Gamma\!\left(\tfrac7{24}\right)\Gamma\!\left(\tfrac{11}{24}\right).$$

Numerically, $W=$ 0.50546, so $\langle\omega^{-2}\rangle$ equals 0.50546 divided by $2\gamma$.

Since $\langle\omega^2\rangle=6\gamma$, the product $\langle\omega^2\rangle\langle\omega^{-2}\rangle$ is three times $W$, namely 1.516. A single oscillator frequency with the same mean square would make this product equal to one.

## Problem 5. Equal-mass model of NaF: frequencies

In rock salt, Na and F alternate on a simple cubic lattice of spacing $d=a/2$. Replace both masses by their mean $M$ and use the equal-spring model of Problem 1. Choose $K$ so that the sum of the three squared sound speeds agrees with cubic elasticity. Find the singular frequencies.

Data:

- The masses are 22.990 amu for Na and 18.998 amu for F.
- The compiled lattice constant is $a=$ 4.63 Å (300 K, listed by Wikipedia).
- The compiled elastic constants are $C_{11}=$ 96.3 GPa and $C_{44}=$ 27.94 GPa (300 K, X. Wang et al. 2016).

**Solution.** *Elastic side.* For a plane wave along the unit vector $\mathbf n$, the three values of $\rho v^2$ are the eigenvalues of the Christoffel matrix. Its diagonal elements are $C_{11}n_i^2+C_{44}(1-n_i^2)$. Its trace is $C_{11}+2C_{44}$, independent of direction.

*Lattice side.* For small phases, $\omega^2=\gamma(q_1^2+q_2^2+q_3^2)$, so each branch has $v^2=\gamma d^2$. With one atom per volume $d^3$, $\rho=M/d^3$ and $\rho v^2=K/d$. Equating the sums over the three branches gives

$$K=\frac{d\,(C_{11}+2C_{44})}{3}.$$

The results are $M=$ 20.994 amu, $K=$ 11.7 N/m and $\gamma=K/M=$ 3.37 × 10²⁶ s⁻².

The singularities lie at $\omega^2=2\gamma\varepsilon$ with $\varepsilon=0,2,4,6$:

| $\varepsilon$ | $\omega$ | $\tilde\nu$ in cm⁻¹ |
|---|---|---|
| 0 | 0 | 0 |
| 2 | $\sqrt{4\gamma}$ | 195 |
| 4 | $\sqrt{8\gamma}$ | 276 |
| 6 | $\sqrt{12\gamma}$ | 338 |

*Check at the upper edge.* The mode $q_1=q_2=q_3=\pi$ moves nearest neighbours in antiphase. In rock salt this is the motion of the Na sublattice against the F sublattice, the long-wave optical mode. The compiled frequencies are 250.507 cm⁻¹ (TO) and 421.959 cm⁻¹ (LO), both from arXiv:2311.05107. Two transverse modes and one longitudinal mode have the root mean square

$$\sqrt{\frac{2\tilde\nu_{TO}^2+\tilde\nu_{LO}^2}{3}},$$

which is 318 cm⁻¹. The model's upper edge lies above this value by less than a tenth.

## Problem 6. Equal-mass model of NaF: thermal displacement

For the model of Problem 5 at $T=$ 300 K, find the mean-square displacement $U$ of an atom along one Cartesian axis. First use classical equipartition, then bound the quantum correction.

**Solution.** *Classical value.* A harmonic mode of frequency $\omega$ contributes $k_BT/(M\omega^2)$ to the average over modes. Therefore

$$U_{cl}=\frac{k_BT}{M}\langle\omega^{-2}\rangle=\frac{k_BT\,W}{2K}.$$

The mass cancels. The result is $U_{cl}=$ 0.00891 Å².

If all neighbours were held fixed, the atom would feel six times the spring constant $K$ and have $U=\tfrac16\,k_BT/K$. The motion of the neighbours raises this by the factor $\langle\omega^2\rangle\langle\omega^{-2}\rangle$ found in Problem 4.

*Quantum bound.* With $x=\hbar\omega/(2k_BT)$, the quantum contribution of a mode is

$$\frac{\hbar}{2M\omega}\coth x=\frac{k_BT}{M\omega^2}\,x\coth x .$$

The partial-fraction series of the hyperbolic cotangent gives

$$x\coth x=1+\sum_{n=1}^{\infty}\frac{2x^2}{x^2+n^2\pi^2}\le1+\sum_{n=1}^{\infty}\frac{2x^2}{n^2\pi^2}=1+\frac{x^2}{3}.$$

The sum is positive, so $x\coth x\ge1$. In the upper bound the factor $\omega^2$ cancels from the correction, and averaging over the spectrum gives

$$U_{cl}\le U\le U_{cl}+\frac{\hbar^2}{12Mk_BT}.$$

The last term is 6.42 × 10⁻⁴ Å², less than a tenth of $U_{cl}$. The root-mean-square displacement along one axis of the equal-mass model therefore lies between 0.0944 Å and 0.0978 Å.